Band bending at twice the bulk potential in silicon and 4H-SiC

**Problem**

A silicon crystal and a 4H silicon carbide crystal are each doped with N = 1.0×10¹⁶ acceptors per cm³ and held at T = 300 K, where kT/q = 0.02585 V. Each carries an insulated gate, which bends the bands near the surface. The bulk potential φ_F is the distance from the Fermi level up to the intrinsic level, deep in the crystal, divided by the elementary charge q.

Use these rough typical values, silicon first and 4H-SiC second:

- gap E_g: 1.12 and 3.23 eV
- conduction-band density of states N_c: 2.9×10¹⁹ and 1.7×10¹⁹ cm⁻³
- valence-band density of states N_v: 3.1×10¹⁹ and 2.5×10¹⁹ cm⁻³
- relative permittivity: 11.7 and 9.7
- acceptor level E_A above the valence edge: 0.045 eV (boron) and 0.20 eV (aluminium)

(a) Taking all acceptors as ionised, find φ_F and the surface electron density when the band bending equals 2φ_F.

(b) Evaluate this bending for both crystals. Which material property causes the difference, and how does doping change it?

(c) Find the surface field, the depletion width and the number of electrons per area at this bending.

(d) Drop the assumption of full ionisation. How far do the results move?

(e) Estimate how long thermal generation takes to supply the electrons, for a carrier lifetime τ = 1.0 μs.

(f) Examine the effects of a temperature of 500 K and of quantum confinement at the surface, and set the model beside real devices.

**Solution**

**(a) The criterion**

Let E_c and E_v be the band edges and E_F the Fermi level. While E_F stays several kT inside the gap, Boltzmann statistics give

n = N_c exp[−(E_c − E_F)/kT]

p = N_v exp[−(E_F − E_v)/kT].

In the product the Fermi level cancels, and E_c − E_v = E_g:

np = N_c N_v exp(−E_g/kT) = n_i²

n_i = √(N_c N_v) exp(−E_g/2kT).

The intrinsic level E_i is the position of E_F at which n = p = n_i. Measured from it, the bulk densities are

p₀ = n_i exp[(E_i − E_F)/kT] = n_i exp(φ_F/V_T)

n₀ = n_i exp(−φ_F/V_T),

where V_T = kT/q is the thermal voltage. The bulk is neutral, so p₀ − n₀ = N. Since n₀ = n_i²/p₀, the electrons change p₀ by a relative amount of about n_i²/N², which is negligible when n_i ≪ N. Then p₀ = N and

φ_F = V_T ln(N/n_i).

Now let the gate lower the bands at the surface by qψ_s. Here ψ_s is the electrostatic potential at the surface minus that in the bulk, positive for a downward bend. In equilibrium E_F is flat, so E_c − E_F shrinks by qψ_s and the surface electron density is

n_s = n₀ exp(ψ_s/V_T) = (n_i²/N) exp(ψ_s/V_T).

For ψ_s = 2φ_F the exponential is (N/n_i)², so

n_s = (n_i²/N)(N²/n_i²) = N.

The surface holds as many electrons per volume as the bulk holds holes. This is the usual mark for the onset of strong inversion. For donor doping the same argument holds with electrons and holes exchanged and the bands bent upwards.

**(b) The two bendings**

For silicon the intrinsic density is

n_i = √(2.9×10¹⁹ × 3.1×10¹⁹) exp[−1.12/(2 × 0.02585)] = 1.17×10¹⁰ cm⁻³.

The same formula with the 4H-SiC values gives 1.53×10⁻⁸ cm⁻³ with the unrounded kT (1.52×10⁻⁸ cm⁻³ with 0.02585 V). This is an average density: it amounts to about one electron and one hole in 65 m³ of perfect intrinsic crystal. The bulk potentials are

Si: φ_F = 0.02585 V × ln(10¹⁶/1.17×10¹⁰) = 0.353 V

4H-SiC: φ_F = 0.02585 V × ln(10¹⁶/1.53×10⁻⁸) = 1.418 V.

Doubling the unrounded values gives the required bendings:

**Si: ψ_s = 0.706 V; 4H-SiC: ψ_s = 2.835 V.**

Silicon carbide needs 2.129 V more, or 4.02 times as much. Solving for the Fermi level and the surface density with Fermi–Dirac integrals in place of Boltzmann factors raises the bendings by 6 μV in Si and 9 μV in 4H-SiC, so degeneracy is no concern at this doping.

To find the cause of the difference, insert n_i into the result:

2φ_F = 2V_T ln N − 2V_T ln n_i

2φ_F = 2V_T ln N − V_T ln(N_c N_v) + E_g/q

2φ_F = E_g/q − V_T ln(N_c N_v/N²).

The logarithm has a simple meaning. In the bulk, E_F lies kT ln(N_v/N) above the valence edge. At the surface, where n_s = N, it lies kT ln(N_c/N) below the conduction edge. The bands must therefore bend by the whole gap less these two distances. Numerically,

Si: 1.12 − 0.414 = 0.706 V

4H-SiC: 3.23 − 0.395 = 2.835 V.

The subtracted parts are nearly equal, while the gaps are not. Subtracting the two lines symbolically gives

Δψ_s = ΔE_g/q − V_T ln[(N_c N_v)_SiC/(N_c N_v)_Si].

The first term is 2.110 V. The argument of the logarithm is 4.25/8.99, which is less than one, so the second term is positive: 0.019 V. The gap causes 99% of the difference.

At equal doping and temperature N has dropped out of Δψ_s. Raising N tenfold adds 2V_T ln 10 = 0.119 V to each bending and leaves their difference unchanged, as long as both crystals stay non-degenerate and ionised. The ratio does change: at 10¹⁷ cm⁻³ it is 2.954/0.825 = 3.6. The difference is thus the more useful comparison.

**(c) Field, width and electron sheet**

Let x be the depth below the surface, ψ(x) the potential relative to the bulk, and F = −dψ/dx the field. Poisson's equation is d²ψ/dx² = −ρ/ε. Multiplying it by dψ/dx turns the left side into a derivative:

d/dx [½(dψ/dx)²] = −(ρ/ε) dψ/dx.

Integrate from the bulk, where ψ and F vanish, to the surface:

½F_s² = −(1/ε) ∫₀^ψ_s ρ dψ.

The charge density contains holes, electrons and ionised acceptors, with N = p₀ − n₀:

−ρ/q = (p₀ − n₀) − p₀ exp(−ψ/V_T) + n₀ exp(ψ/V_T).

Its integral over ψ has three parts:

(p₀ − n₀)ψ_s + p₀V_T[exp(−ψ_s/V_T) − 1] + n₀V_T[exp(ψ_s/V_T) − 1].

At ψ_s = 2φ_F, p₀ exp(−ψ_s/V_T) = n₀ and n₀ exp(ψ_s/V_T) = p₀. The second part is then V_T(n₀ − p₀) and the third is V_T(p₀ − n₀). They cancel: the holes left at the inner edge of the layer reduce the integral by as much as the surface electrons increase it. What remains is Nψ_s, so

F_s = √(2qNψ_s/ε).

This is the field of a layer of bare acceptors that ends abruptly at a depth W. Gauss's law for such a layer, εF_s = qNW, gives the nominal depletion width

W = εF_s/(qN) = √(2εψ_s/(qN)).

For silicon, ε = 11.7 × 8.854×10⁻¹⁴ F/cm = 1.036×10⁻¹² F/cm, and

W = √[2 × 1.036×10⁻¹² × 0.706/(1.602×10⁻¹⁹ × 10¹⁶)] cm = 3.02×10⁻⁵ cm = 302 nm.

Multiplying the formulas for F_s and W shows that F_s W = 2ψ_s, so

F_s = 2 × 0.706 V/(3.02×10⁻⁵ cm) = 0.047 MV/cm.

The same steps for 4H-SiC give W = 551 nm and F_s = 0.103 MV/cm. Fourfold bending does not mean a fourfold field, because F_s grows as the square root of ψ_s/ε. The lower permittivity of SiC raises the field ratio to 2.2 and lowers the width ratio to 1.8.

The electrons lie close to the surface. There the potential has dropped by about F_s x at depth x, so n(x) ≈ N exp(−F_s x/V_T). Integration over x gives the sheet density

N_inv ≈ N V_T/F_s.

This is 5.5×10⁹ cm⁻² for Si and 2.5×10⁹ cm⁻² for 4H-SiC. Integration with the full field profile gives 5.70×10⁹ and 2.53×10⁹ cm⁻². These are slightly larger because the field weakens with depth, so the electron density decays more slowly than the estimate assumes.

Compared with the total charge, the sheet is small:

N_inv/(NW) ≈ V_T/(F_s W) = V_T/(2ψ_s).

The full profile gives 1.9% in Si and 0.5% in 4H-SiC. Equality of n_s and N is a statement about density at one plane. It does not mean that electrons already carry most of the charge.

**(d) Acceptors that are not all ionised**

An acceptor level with degeneracy factor 4 is ionised with probability 1/{1 + 4 exp[(E_A − E_F)/kT]}, where both energies are measured from the valence edge. Since exp(−E_F/kT) = p/N_v in the bulk, and the bulk electrons are negligible, neutrality reads

p = N/(1 + p/K), with K = (N_v/4) exp(−E_A/kT).

Multiplying out gives p² + Kp − KN = 0, whose positive root is

p = ½[−K + √(K² + 4KN)].

For aluminium in 4H-SiC, K = 6.25×10¹⁸ × exp(−0.20/0.02585) = 2.7×10¹⁵ cm⁻³. This is below N, and p is 40.3% of N. For boron in silicon K is about 1.4×10¹⁸ cm⁻³, far above N, and 99.3% of the acceptors are ionised.

With p ≠ N, the phrase "twice the bulk potential" and the condition n_s = N no longer coincide. The surface density is now n_s = (n_i²/p) exp(ψ_s/V_T), which leads to two values:

n_s = p: ψ_s = 2V_T ln(p/n_i) = 2.79 V in 4H-SiC

n_s = N: ψ_s = V_T ln(pN/n_i²) = 2.81 V in 4H-SiC.

The first is twice the true bulk potential. It lies 0.047 V below the value for full ionisation, since 2V_T ln 0.403 = −0.047 V. The second condition contains p once and moves half as far. In silicon both stay at 0.706 V.

The electron sheet depends more strongly on the choice of condition, because N_inv ≈ n_s V_T/F_s. With n_s = p it falls in 4H-SiC from 2.5×10⁹ to about 1.0×10⁹ cm⁻², while the surface field changes by only about 1%. With n_s = N the sheet stays near 2.5×10⁹ cm⁻².

The incomplete ionisation of the bulk does not carry over to most of the depletion layer. Where the bands have bent down by 0.2 V, the acceptor level has moved down by 0.2 eV relative to E_F, and 99.94% of the aluminium is ionised. From there to the surface, N is the correct density of fixed charge.

**(e) Where the electrons come from**

The relation between n_s and ψ_s assumes equilibrium, so the electrons must have had time to arrive. Suppose that they come from traps at the intrinsic level with the same lifetime τ for both carriers. Let a fraction f of the traps be filled. Empty traps capture electrons at a rate (1 − f)n/τ per volume, and filled traps capture holes at a rate f p/τ. In equilibrium with E_F at the trap level, n = p = n_i and f = ½ (leaving out any trap degeneracy), and each emission rate equals the matching capture rate. This fixes the emission rates used next. Where n and p are both far below n_i, capture is negligible. Filled traps emit electrons at a rate f n_i/τ per volume, and empty traps emit holes at a rate (1 − f)n_i/τ. In a steady state the rates are equal, so f = ½ and the generation rate is n_i/(2τ).

If this rate held throughout the width W, the layer would supply n_i W/(2τ) electrons per area and time. This is an upper limit: at a bending of 2φ_F, holes still outnumber n_i in the roughly 70% of the layer farthest from the surface, where the local bending is below φ_F, and generation is weak in most of that region. A convenient time scale is the time this upper rate would need to deliver a sheet as large as the acceptor charge, NW:

t = NW/[n_i W/(2τ)] = 2τN/n_i.

For silicon t = 2 × 10⁻⁶ s × 10¹⁶/(1.17×10¹⁰) = 1.7 s. For 4H-SiC it is 1.3×10¹⁸ s, or 4×10¹⁰ years. This is a scale and not a bound. A sheet NW cannot form at a bending of 2φ_F. It needs a larger gate step, which first depletes the crystal beyond W and so generates faster. With a 50 nm oxide, silicon reaches NW in about 0.35 t at 12 V above flat band, and 4H-SiC in about 0.6 t at 20 V. The onset sheet of part (c) is 0.5% of NW in 4H-SiC, but at a bending held at 2φ_F even that would take more than 2×10⁸ years, because holes restrict generation from the start and the collected electrons restrict it further.

In this model a 4H-SiC capacitor kept in the dark does not reach inversion by bulk thermal generation. A gate can still bend its bands by 2.8 V, with acceptor charge alone balancing the gate. This state is called deep depletion, and in it n_s stays far below N. The equilibrium criterion becomes meaningful when a neighbouring n-type contact, with no voltage between it and the bulk, supplies the electrons. The surface electrons then share the Fermi level of the bulk. In a transistor the source is such a contact. Light also supplies electrons, but it drives the crystal out of equilibrium, so the relation between n_s and ψ_s used here does not hold under illumination.

**(f) Temperature, confinement and real devices**

At 500 K take gaps of 1.061 eV for Si and 3.176 eV for 4H-SiC, with N_c and N_v growing as T^(3/2) and all acceptors ionised. The gap form of part (b) then gives 0.31 V for Si and 2.45 V for 4H-SiC. Both fall by about 0.4 V, but for silicon this is more than half of the bending.

The trend ends when n_i becomes comparable with N. Without the approximation p₀ = N, neutrality reads

N = p₀ − n₀ = 2n_i sinh(φ_F/V_T).

For N ≫ n_i this returns the logarithm. For N ≪ n_i it gives φ_F ≈ V_T N/(2n_i), which tends to zero. The condition n_s = p₀ then describes a surface hardly different from the bulk, and it no longer marks the formation of a channel.

Confinement acts in the other direction. Near the surface an electron of mass m moves in a potential energy qF_s x, with a hard wall at x = 0. With the length ℓ = [ħ²/(2mqF_s)]^(1/3), the Schrödinger equation becomes Airy's equation, and the levels above the surface band edge are

E_j = a_j qF_s ℓ, where Ai(−a_j) = 0 and a₁ = 2.338.

For masses normal to the surface of 0.92 electron masses (Si, heavy valleys at a (100) surface) and 0.33 electron masses (4H-SiC, along the c-axis, that is at a (0001) surface), the lowest level lies at 23 meV in Si and 54 meV in 4H-SiC. Motion along the surface contributes the same factor to the classical and the quantum sheet density. Their ratio is therefore that of the sums over states for the normal motion:

Z_cl = (1/h)∫∫ exp[−(p_x²/2m + qF_s x)/kT] dp_x dx = √(2πmkT) kT/(h qF_s)

Z_q = Σ_j exp(−E_j/kT).

Here p_x is momentum. At fixed field, the bending must rise by V_T ln(Z_cl/Z_q) to restore the classical sheet density. This is 5 mV in Si and 19 mV in 4H-SiC. The 4H-SiC figure depends on the face: a normal mass of 0.58, which occurs for directions in the basal plane, would give 14 mV. The silicon figure covers only the two valleys with the heavy mass normal to a (100) surface. The other four have a normal mass of about 0.19 electron masses and shift more; including them raises the silicon figure to about 9 mV.

Beside real devices, the doping of 10¹⁶ cm⁻³ is low for the channel region of many SiC power transistors, where roughly 10¹⁷ cm⁻³ or more is used. Apart from equilibrium itself, treated in part (e), the assumption that fails most clearly for p-type 4H-SiC is full ionisation. It costs 0.047 V here and about 0.10 V at 10¹⁷ cm⁻³, where only 15% of the aluminium in the bulk is ionised. An error of 0.03 eV in the SiC gap shifts the result by 0.030 V. Both are small beside the difference of 2.1 V. The surface fields are 12% and 4% of rough breakdown fields of 0.4 and 2.5 MV/cm, so breakdown in the semiconductor does not prevent these bendings. The gate voltage is a separate matter: it also includes the drop across the oxide and the effect of charge at the interface, neither of which is contained in ψ_s. The numerical output below lists the values for both crystals.

Table of computed values

```
temperature: 300 K; kT/q: 0.02585 V
doping: 1.0e+16 cm^-3
columns below: Si, 4H-SiC
gap [eV]: 1.12, 3.23
Nc [cm^-3]: 2.90e+19, 1.70e+19
Nv [cm^-3]: 3.10e+19, 2.50e+19
relative permittivity [1]: 11.7, 9.7
acceptor level [eV]: 0.045, 0.200
normal electron mass [m_e]: 0.92, 0.33
rough breakdown field [MV/cm]: 0.4, 2.5
intrinsic density [cm^-3]: 1.17e+10, 1.53e-08
bulk potential [V]: 0.353, 1.418
band bending 2 phi_F [V]: 0.706, 2.835
same, Fermi-Dirac numerics [V]: 0.706, 2.835
bending / gap [1]: 0.630, 0.878
degeneracy correction [uV]: 6.1, 9.0
nominal depletion width [nm]: 302, 551
width from acceptor charge [nm]: 296, 549
surface field [MV/cm]: 0.0467, 0.1029
field / breakdown [%]: 11.7, 4.1
electron sheet [cm^-2]: 5.70e+09, 2.53e+09
electron sheet / (N W) [%]: 1.88, 0.46
bulk acceptors ionised [%]: 99.3, 40.3
partial ionisation, n_s = p_bulk [V]: 0.706, 2.789
partial ionisation, n_s = N [V]: 0.706, 2.812
ionised where bending is 0.2 V [%]: 100.00, 99.94
lowest confined level [meV]: 22.6, 53.8
extra bending, confinement [mV]: 5.2, 18.8
gap at 500 K [eV]: 1.061, 3.176
band bending at 500 K [V]: 0.306, 2.453
thermal filling time [s]: 1.7e+00, 1.3e+18
carrier lifetime assumed: 1.0 us
SiC filling time: 4.2e+10 years
bending difference SiC - Si: 2.129 V
part from gaps: 2.110 V
part from densities of states: 0.0194 V
bending ratio SiC / Si: 4.02
change per decade of doping: 0.1191 V
SiC gap raised by 0.03 eV: bending +0.030 V
```
